# Why does dissolved hydrogen follow √p, and whose zero-point energy enters its heat of solution?

I am modelling a body-centred cubic (bcc) metal line that is annealed in hydrogen gas until the two are in equilibrium. The dissolved atoms sit on tetrahedral interstitial sites. I have static total energies for the host with and without one H atom and for an H₂ molecule, and I have the vibrational quanta of the dissolved atom and of the molecule.

I want the number of H atoms per metal atom as a function of pressure and temperature. Where does the square root come from? Where do the six sites per metal atom enter? Does the heat of solution contain the zero-point energy of the atom, of the molecule, or of both? A derivation from the partition functions, with numbers at the end, would help me most.

---

## Answer

Both zero-point energies enter: the whole of the dissolved atom's, minus half of the molecule's. The square root appears because one molecule supplies two atoms. The six sites convert the site occupancy into a composition. For a gas X₂, the result to be derived is

$$\frac{\theta}{1-\theta}=\sqrt{\frac{p}{p_0}}\;e^{\Delta S/k}\,e^{-\Delta H/kT},\qquad x=\beta\theta .$$

Here $\theta$ is the fraction of interstitial sites that are filled, $x$ the number of X atoms per metal atom, $\beta$ the number of sites per metal atom, $p$ the gas pressure, $p_0$ a reference pressure and $k$ Boltzmann's constant. $\Delta H$ and $\Delta S$ are counted per dissolved atom, and a positive $\Delta H$ means that heat is taken up on dissolution.

### Premises

1. The solid has $N_M$ metal atoms and $M=\beta N_M$ equivalent sites. Each site holds at most one X atom, and dissolved atoms do not interact otherwise.
2. The volume of the solid is fixed, whatever its X content and the gas pressure.
3. A dissolved atom vibrates harmonically with three angular frequencies $\omega_1,\omega_2,\omega_3$. The host's own vibrations and electronic excitations are unchanged by it.
4. The gas is ideal, with classical translation and rotation and one harmonic vibration of angular frequency $\omega_0$. Its electronic ground state is nondegenerate, and a dissolved atom adds no electronic degeneracy.
5. Each X nucleus has $g$ spin states, whose energies are equal.

**Energy convention.** $E_\text{emb}$ is the static energy of the host with one X atom minus that of the host without it. $E_2$ is the static energy of X₂ at its equilibrium bond length. Both use the same zero of energy, and neither contains vibrational energy. I write

$$\Delta E=E_\text{emb}-\tfrac12E_2 .$$

**Site count.** A cubic bcc cell contains 2 metal atoms. Each of its 6 faces carries 4 tetrahedral sites, and each face is shared by two cells. That makes 12 sites per cell, so $\beta=6$.

### Step 1: the equilibrium condition

Put the solid and the gas in a rigid vessel at temperature $T$. By premise 2 the gas volume $V$ is then fixed as well, and equilibrium minimises the total Helmholtz energy $F=F_s(N)+F_g(N_g)$, where $N$ counts dissolved atoms and $N_g$ counts molecules. Conservation of X atoms requires $dN_g=-\tfrac12\,dN$, so

$$dF=\mu_s\,dN+\mu_g\,dN_g=\left(\mu_s-\tfrac12\mu_g\right)dN=0
\quad\Rightarrow\quad \mu_s=\tfrac12\mu_g .$$

The expressions below show that $\mu_s$ rises with $N$ and $\mu_g$ rises with $N_g$. The bracket therefore increases with $N$, and the stationary point is a minimum.

### Step 2: the dissolved atom

A harmonic mode has levels $\hbar\omega(n+\tfrac12)$. Its partition function is a geometric series:

$$\sum_{n=0}^{\infty}e^{-\hbar\omega(n+1/2)/kT}=\frac{1}{2\sinh(\hbar\omega/2kT)} .$$

One filled site thus contributes the factor

$$q_s=g\,\zeta_s\,e^{-E_\text{emb}/kT},\qquad
\zeta_s=\prod_{i=1}^{3}\frac{1}{2\sinh(\hbar\omega_i/2kT)} .$$

The $N$ atoms can be placed on $M$ sites in $\binom{M}{N}$ ways. With $F_0$ for the empty host,

$$F_s(N)=F_0-kT\ln\left[\binom{M}{N}q_s^{N}\right].$$

The chemical potential is the cost of adding one atom. Since $\binom{M}{N+1}/\binom{M}{N}=(M-N)/(N+1)$,

$$F_s(N+1)-F_s(N)=kT\ln\frac{N+1}{M-N}-kT\ln q_s .$$

For a large solid at fixed $\theta=N/M$, the first fraction tends to $\theta/(1-\theta)$. Hence

$$\mu_s=E_\text{emb}+kT\ln\frac{\theta}{1-\theta}-kT\ln(g\,\zeta_s).$$

### Step 3: the gas

**Translation.** For a molecule of mass $m$, each momentum integral gives $\sqrt{2\pi mkT}$. The translational partition function is therefore $V/\Lambda^3$, with $\Lambda=h/\sqrt{2\pi mkT}$.

**Rotation.** Let $\Theta=\hbar^2/(2Ik)$, where $I$ is the moment of inertia. Exchange symmetry of the identical nuclei gives even and odd rotational levels different nuclear-spin weights, and the two weights add up to $g^2$. In the classical limit the even levels and the odd levels each contribute half of

$$\int_0^\infty(2J+1)\,e^{-J(J+1)\Theta/T}\,dJ=\frac{T}{\Theta}.$$

Rotation and nuclear spin together give $g^2\,T/(2\Theta)$.

**Chemical potential.** With the vibration included, the partition function of one molecule is

$$q_g=\frac{V}{\Lambda^3}\,\frac{g^2T}{2\Theta}\,\frac{e^{-E_2/kT}}{2\sinh(\hbar\omega_0/2kT)} .$$

From $F_g=-kT\ln(q_g^{N_g}/N_g!)$, adding one molecule to a large number costs $\mu_g=-kT\ln(q_g/N_g)$. The ideal gas law gives $V/N_g=kT/p$. Splitting off the reference pressure,

$$\mu_g=E_2+kT\ln\frac{p}{p_0}-kT\ln(g^2\zeta_g),\qquad
\zeta_g=\frac{kT}{p_0\Lambda^3}\,\frac{T}{2\Theta}\,\frac{1}{2\sinh(\hbar\omega_0/2kT)} .$$

### Step 4: equate them

Insert both expressions into $\mu_s=\tfrac12\mu_g$. The nuclear spins cancel, because $\ln g=\tfrac12\ln g^2$. What remains is

$$kT\ln\frac{\theta}{1-\theta}=\tfrac12kT\ln\frac{p}{p_0}-\Delta\mu^\circ,\qquad
\Delta\mu^\circ=\Delta E-kT\ln\zeta_s+\tfrac12kT\ln\zeta_g .$$

The factor $\tfrac12$ before $\ln(p/p_0)$ is the square root in the result.

### Step 5: separate heat and entropy

Define $\Delta S=-\partial\Delta\mu^\circ/\partial T$ at fixed $p_0$, and $\Delta H=\Delta\mu^\circ+T\Delta S$. Equivalently,

$$\Delta H=-T^2\,\frac{\partial}{\partial T}\left(\frac{\Delta\mu^\circ}{T}\right).$$

Two derivatives are needed. For one harmonic mode,

$$kT^2\frac{\partial}{\partial T}\ln\frac{1}{2\sinh(\hbar\omega/2kT)}=\frac{\hbar\omega}{2}\coth\frac{\hbar\omega}{2kT}=\frac{\hbar\omega}{2}+\hbar\omega\,n(\omega),\qquad n(\omega)=\frac{1}{e^{\hbar\omega/kT}-1}.$$

For the gas, $kT/\Lambda^3$ varies as $T^{5/2}$ and the rotational factor as $T$. Together they vary as $T^{7/2}$ and contribute $\tfrac72kT$ per molecule, which is $\tfrac74kT$ per atom. Collecting the terms,

$$\Delta H=\underbrace{E_\text{emb}-\tfrac12E_2}_{\text{static}}
+\underbrace{\sum_{i}\frac{\hbar\omega_i}{2}-\frac{\hbar\omega_0}{4}}_{\text{zero-point}}
+\underbrace{\sum_i\hbar\omega_i\,n(\omega_i)-\tfrac12\hbar\omega_0\,n(\omega_0)-\tfrac74kT}_{\text{thermal}} .$$

If your molecular energy already includes its zero-point energy $\hbar\omega_0/2$, the term $-\hbar\omega_0/4$ is already in $-\tfrac12E(\mathrm{X_2})$ and must not be subtracted again.

For the entropy, let $s(\omega)=\dfrac{\hbar\omega}{kT}\,n(\omega)-\ln\left(1-e^{-\hbar\omega/kT}\right)$, the entropy of one mode in units of $k$. Then $\Delta S=(\Delta H-\Delta\mu^\circ)/T$ gives

$$\frac{\Delta S}{k}=\sum_i s(\omega_i)-\frac12\left[\frac72+\ln\left(\frac{kT}{p_0\Lambda^3}\frac{T}{2\Theta}\right)+s(\omega_0)\right].$$

Substituting $\Delta\mu^\circ=\Delta H-T\Delta S$ into step 4 and exponentiating yields the result stated at the top.

The choice of $p_0$ does not affect $\theta$: $\Delta S/k$ contains $+\tfrac12\ln p_0$, so $e^{\Delta S/k}$ carries a factor $\sqrt{p_0}$ that cancels the one in $\sqrt{p/p_0}$. Also, this $\Delta S$ leaves out the configurational entropy, which has already produced $\theta/(1-\theta)$.

### Step 6: Sieverts' law and the measured slope

Write $y=\sqrt{p/p_0}\,e^{\Delta S/k-\Delta H/kT}$. The result is then $\theta=y/(1+y)$. For $y\ll1$ it becomes Sieverts' law:

$$x\simeq\beta\,\sqrt{\frac{p}{p_0}}\;e^{\Delta S/k}\,e^{-\Delta H/kT}.$$

This estimate exceeds $x=\beta\theta$ by the relative amount $y=\theta/(1-\theta)$. If you prefer an entropy that refers directly to $x$, the factor $\beta$ can be absorbed as an additional $k\ln\beta$. Do one or the other, not both.

To read a heat from data, differentiate at fixed pressure. The definition of $\Delta H$ gives $\partial\ln y/\partial(1/T)=-\Delta H/k$, even though $\Delta H$ and $\Delta S$ both depend on temperature. Since $d\ln\theta=(1-\theta)\,d\ln y$,

$$\left.\frac{\partial\ln x}{\partial(1/T)}\right|_p=-(1-\theta)\,\frac{\Delta H}{k}.$$

In the dilute limit the local slope of $\ln x$ against $1/T$ thus gives $\Delta H$ at that temperature, thermal terms included.

### Numbers for a bcc line

Take a model bcc wiring metal with H on its tetrahedral sites, annealed at 700 K in hydrogen at 10⁴ Pa, with $p_0=$ 10⁵ Pa. The mass of an H atom is 1.008 amu. The other parameters are assumed values for the model:

- static energy difference $\Delta E=$ 0.2 eV;
- vibrational quanta of the dissolved atom: 0.1 eV for one mode and 0.15 eV for each of the other two, which are equal because the site has a fourfold rotation-inversion axis;
- vibrational quantum of the molecule: 0.5 eV;
- rotational temperature of the molecule: $\Theta=$ 85 K.

The heat of solution is then made up as follows.

| Contribution to $\Delta H$ | Value (eV per H atom) |
|---|---|
| static | 0.200 |
| zero-point, atom minus half molecule | 0.075 |
| thermal | -0.055 |
| **total** | **0.220** |

The thermal part is negative here: the term $-\tfrac74kT$ outweighs the vibrational heat of the dissolved atom.

For the entropy, $\Lambda=$ 0.465 Å gives $\Delta S/k=$ −8.12. It is negative because half a molecule's gas entropy exceeds the vibrational entropy gained on the site. The occupancy and composition follow:

- $e^{\Delta S/k-\Delta H/kT}=$ 7.73 × 10⁻⁶
- $\theta=$ 2.44 × 10⁻⁶
- $x=6\,\theta=$ 1.47 × 10⁻⁵, or 14.7 H atoms per million metal atoms

Sieverts' law overestimates this $x$ by a relative amount of 2.4 × 10⁻⁶, so the model line is in the dilute regime.

Your zero-point question matters at this temperature. Dropping both zero-point energies would multiply $y$ by 3.47. Keeping the atom's but forgetting the molecule's would multiply it by 0.126.